# Resonance fields of a spin-1 centre, including the half-field line: a numerical check

```python
"""Spin S = 1 in a static field along a principal axis.
H = g muB B.S + D (Sz^2 - 2/3) + E (Sx^2 - Sy^2)
Result under test: for B along axis k the levels are W_k and
-W_k/2 +- sqrt(b^2 + delta_k^2), b = g muB B, and for h nu > |D|+|E|
there are exactly three resonance fields per axis, one of them the
half-field line, which only a drive parallel to B excites.
W_k: zero-field energies; delta_k: half the difference of the other two.
All energies in the program are divided by h and given in GHz.
"""
import numpy as np
from scipy.constants import h, physical_constants
from scipy.optimize import brentq

# Spin matrices from ladder operators, basis m = +1, 0, -1
raising = np.sqrt(2) * np.diag([1.0, 1.0], 1).astype(complex)
lowering = raising.conj().T
SPIN = np.array([(raising + lowering) / 2,
                 (raising - lowering) / 2j,
                 np.diag([1.0, 0.0, -1.0])])
AXES = "xyz"
PAIRS = ((0, 1), (0, 2), (1, 2))


def hamiltonian(D, E, b, direction):
    sx, sy, sz = SPIN
    zero_field = D * (sz @ sz - 2 * np.eye(3) / 3) + E * (sx @ sx - sy @ sy)
    return zero_field + b * np.tensordot(direction, SPIN, axes=1)


def zero_field_energies(D, E):
    return np.array([D / 3 - E, D / 3 + E, -2 * D / 3])


def scanned_resonances(D, E, nu, direction):
    """All b with some level separation equal to nu, by diagonalization."""
    grid = np.linspace(0, nu + 2 * abs(D), 700)
    levels = np.array([np.linalg.eigvalsh(hamiltonian(D, E, b, direction))
                       for b in grid])
    roots = []
    for i, j in PAIRS:
        def mismatch(b):
            e = np.linalg.eigvalsh(hamiltonian(D, E, b, direction))
            return e[j] - e[i] - nu
        values = levels[:, j] - levels[:, i] - nu
        for n in np.where(values[:-1] * values[1:] < 0)[0]:
            roots.append(brentq(mismatch, grid[n], grid[n + 1], xtol=1e-12))
    return np.sort(roots)


def formula_resonances(D, E, nu, k):
    """b for: T_k with upper level, T_k with lower level, half-field."""
    if k == 2:
        squares = [(nu - D)**2 - E**2, (nu + D)**2 - E**2, nu**2 / 4 - E**2]
    else:
        e = E if k == 0 else -E
        squares = [(nu - 2 * e) * (nu + D - e), (nu + 2 * e) * (nu - D + e),
                   nu**2 / 4 - (D + e)**2 / 4]
    return np.sqrt(squares)


def drive_intensities(D, E, nu, b, direction):
    """Squared elements of Sx, Sy, Sz and the vector of elements."""
    e, v = np.linalg.eigh(hamiltonian(D, E, b, direction))
    i, j = min(PAIRS, key=lambda p: abs(e[p[1]] - e[p[0]] - nu))
    assert abs(e[j] - e[i] - nu) < 1e-8
    elements = np.array([v[:, i].conj() @ s @ v[:, j] for s in SPIN])
    return abs(elements)**2, elements


# Levels, resonance fields and selection rules for several parameter sets
cases = [(3.0, 0.4, 9.5), (-3.0, 0.4, 9.5), (4.0, 0.0, 9.5), (2.0, -0.5, 3.1)]
for D, E, nu in cases:
    W = zero_field_energies(D, E)
    for k in range(3):
        l, m = (k + 1) % 3, (k + 2) % 3
        n = np.eye(3)[k]
        delta = (W[l] - W[m]) / 2
        for b in (0.0, 0.7, 5.0):
            R = np.hypot(b, delta)
            expected = np.sort([W[k], -W[k] / 2 + R, -W[k] / 2 - R])
            found = np.linalg.eigvalsh(hamiltonian(D, E, b, n))
            assert np.allclose(found, expected, atol=1e-11)
        fields = formula_resonances(D, E, nu, k)
        scanned = scanned_resonances(D, E, nu, n)
        assert len(scanned) == 3
        assert np.allclose(scanned, np.sort(fields), atol=1e-8)
        R_up, R_low, R_half = nu + 1.5 * W[k], nu - 1.5 * W[k], nu / 2
        expected = np.zeros((3, 3))
        expected[0, [l, m]] = (1 - delta / R_up) / 2, (1 + delta / R_up) / 2
        expected[1, [l, m]] = (1 + delta / R_low) / 2, (1 - delta / R_low) / 2
        expected[2, k] = (delta / R_half)**2
        for b, intensity in zip(fields, expected):
            found, _ = drive_intensities(D, E, nu, b, n)
            assert np.allclose(found, intensity, atol=1e-8)

# Below the threshold |D|+|E| a line is lost
low_nu = 3.2
low_count = len(scanned_resonances(3.0, 0.4, low_nu, np.eye(3)[2]))
assert low_count == 2

# Worked example
g, D, E, nu = 2.0, 3.0, 0.4, 9.5
muB = physical_constants["Bohr magneton"][0]
slope = g * muB / h / 1e9             # GHz per tesla
to_mT = 1e3 / slope
W = zero_field_energies(D, E)

# Arbitrary directions: relation between half-field and the middle level
b_min = np.sqrt(nu**2 / 4 - D**2 / 3 - E**2)
rng = np.random.default_rng(4)
sampled = []
for _ in range(500):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)

    def outer_mismatch(b):
        e = np.linalg.eigvalsh(hamiltonian(D, E, b, n))
        return e[2] - e[0] - nu
    b = brentq(outer_mismatch, 0, 2 * nu, xtol=1e-12)
    e = np.linalg.eigvalsh(hamiltonian(D, E, b, n))
    assert abs(b**2 - b_min**2 - 0.75 * e[1]**2) < 1e-8
    determinant = np.prod(W) - b**2 * np.sum(n**2 * W)
    assert abs(np.prod(e) - determinant) < 1e-8
    sampled.append(b)
assert b_min - 1e-9 <= min(sampled) < b_min + 1e-3

# Direction in the xz-plane at which the smallest half-field is reached
cos2 = (np.prod(W) / b_min**2 - W[0]) / (W[2] - W[0])
assert 0 < cos2 < 1
n_min = np.array([np.sqrt(1 - cos2), 0, np.sqrt(cos2)])
e_min = np.linalg.eigvalsh(hamiltonian(D, E, b_min, n_min))
assert abs(e_min[1]) < 1e-9 and abs(e_min[2] - e_min[0] - nu) < 1e-9
squares, elements = drive_intensities(D, E, nu, b_min, n_min)
parallel = abs(n_min @ elements)**2
transverse = (squares.sum() - parallel) / 2
assert transverse > 1e-3

print(f"g = {g:.2f}")
print(f"D/h = {D:.3f} GHz")
print(f"E/h = {E:.3f} GHz")
print(f"microwave frequency nu = {nu:.3f} GHz")
print(f"g muB/h = {slope:.5f} GHz/T")
print(f"threshold (|D|+|E|)/h = {abs(D) + abs(E):.3f} GHz")
for k in range(3):
    print(f"zero-field level W_{AXES[k]}/h = {W[k]:.4f} GHz")
print(f"h nu/(g muB) = {nu * to_mT:.3f} mT")
print(f"h nu/(2 g muB) = {nu * to_mT / 2:.3f} mT")
for k in range(3):
    axis, n = AXES[k], np.eye(3)[k]
    up, low, half = formula_resonances(D, E, nu, k)
    delta = (W[(k + 1) % 3] - W[(k + 2) % 3]) / 2
    print(f"B||{axis}: signed delta/h = {delta:.4f} GHz")
    print(f"B||{axis}: T_{axis} with upper level: {up * to_mT:.3f} mT")
    print(f"B||{axis}: T_{axis} with lower level: {low * to_mT:.3f} mT")
    print(f"B||{axis}: half-field line: {half * to_mT:.3f} mT")
    print(f"B||{axis}: full-field separation: {abs(up - low) * to_mT:.3f} mT")
    print(f"B||{axis}: first-order separation: "
          f"{3 * abs(W[k]) * to_mT:.3f} mT")
    e = np.linalg.eigvalsh(hamiltonian(D, E, half, n))
    print(f"B||{axis}: levels/h at half-field: "
          f"{e[0]:.4f}, {e[1]:.4f}, {e[2]:.4f} GHz")
    strength, _ = drive_intensities(D, E, nu, half, n)
    print(f"B||{axis}: half-field parallel intensity: "
          f"{strength[k]:.5f} (no unit)")
print(f"smallest half-field, any direction: {b_min * to_mT:.3f} mT")
print(f"its angle from z in xz-plane: "
      f"{np.degrees(np.arccos(np.sqrt(cos2))):.2f} degrees")
print(f"levels/h there: {e_min[0]:.4f}, {abs(e_min[1]):.4f}, "
      f"{e_min[2]:.4f} GHz")
print(f"parallel intensity there: {parallel:.5f} (no unit)")
print(f"mean perpendicular intensity there: {transverse:.5f} (no unit)")
print(f"lines for B||z at nu = {low_nu:.1f} GHz: {low_count}")
print("all good")
```

Printed output:

```
g = 2.00
D/h = 3.000 GHz
E/h = 0.400 GHz
microwave frequency nu = 9.500 GHz
g muB/h = 27.99249 GHz/T
threshold (|D|+|E|)/h = 3.400 GHz
zero-field level W_x/h = 0.6000 GHz
zero-field level W_y/h = 1.4000 GHz
zero-field level W_z/h = -2.0000 GHz
h nu/(g muB) = 339.377 mT
h nu/(2 g muB) = 169.688 mT
B||x: signed delta/h = 1.7000 GHz
B||x: T_x with upper level: 366.531 mT
B||x: T_x with lower level: 301.163 mT
B||x: half-field line: 158.449 mT
B||x: full-field separation: 65.368 mT
B||x: first-order separation: 64.303 mT
B||x: levels/h at half-field: -5.0500, 0.6000, 4.4500 GHz
B||x: half-field parallel intensity: 0.12809 (no unit)
B||y: signed delta/h = -1.3000 GHz
B||y: T_y with upper level: 411.786 mT
B||y: T_y with lower level: 260.245 mT
B||y: half-field line: 163.210 mT
B||y: full-field separation: 151.541 mT
B||y: first-order separation: 150.040 mT
B||y: levels/h at half-field: -5.4500, 1.4000, 4.0500 GHz
B||y: half-field parallel intensity: 0.07490 (no unit)
B||z: signed delta/h = -0.4000 GHz
B||z: T_z with upper level: 231.765 mT
B||z: T_z with lower level: 446.320 mT
B||z: half-field line: 169.086 mT
B||z: full-field separation: 214.555 mT
B||z: first-order separation: 214.343 mT
B||z: levels/h at half-field: -3.7500, -2.0000, 5.7500 GHz
B||z: half-field parallel intensity: 0.00709 (no unit)
smallest half-field, any direction: 157.357 mT
its angle from z in xz-plane: 59.08 degrees
levels/h there: -4.7500, 0.0000, 4.7500 GHz
parallel intensity there: 0.08178 (no unit)
mean perpendicular intensity there: 0.05431 (no unit)
lines for B||z at nu = 3.2 GHz: 2
all good
```
